# Flat-Band Capacitance of Doped Silicon under a Thin High-k Stack: verification in Python

```python
"""Flat-band capacitance of a metal / high-k / SiO2 / p-silicon capacitor.

Result under test, per unit area:
    C_FB / C_ox = 1 / (1 + (eps_ox/eps_si) * L_D / t)
    L_D = sqrt(eps_si * kT / (q^2 * N))
N: doping, t: equivalent oxide thickness (EOT), L_D: Debye length,
C_ox = eps_ox/t, u: silicon potential relative to the bulk in units kT/q.
The independent road is a nonlinear Poisson solution of the whole stack,
with capacitance obtained as d(gate charge)/d(gate voltage).
Internal units are SI; printed units are given with each number.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, hbar = const.e, const.k, const.hbar
nm = 1e-9
per_cm3 = 1e6
per_cm2 = 1e4
to_uF_cm2 = 100.0            # 1 F/m^2 = 100 uF/cm^2
K_SI, K_OX, K_HIGH = 11.7, 3.9, 19.5
eps_si, eps_ox = K_SI * const.epsilon_0, K_OX * const.epsilon_0
INTERLAYER = 0.5 * nm
N0, T0, EOT0 = 1e17 * per_cm3, 300.0, 1.0 * nm
NV = 2.5e19 * per_cm3        # rough valence-band effective density, 300 K
GAP_EV = 1.12                # rough silicon gap


def debye_length(doping, temp):
    return np.sqrt(eps_si * kB * temp / (q**2 * doping))


def ratio_formula(doping, eot, temp):
    return 1 / (1 + eps_ox * debye_length(doping, temp) / (eps_si * eot))


def high_k_thickness(eot):
    return (eot - INTERLAYER) * K_HIGH / K_OX


def solve_stack(gate_v, doping=N0, eot=EOT0, temp=T0, mass=None, dit=0.0):
    """Return gate charge (C/m^2) and surface potential u.

    gate_v is measured from the classical flat-band voltage.
    mass: hole mass / electron mass for hard-wall repulsion, or None.
    dit: interface-trap density in 1/(m^2 eV), uniform across the gap.
    """
    vt = kB * temp / q
    n_high, n_inter, n_si = 25, 5, 2000
    width = np.concatenate([
        np.full(n_high, high_k_thickness(eot) / n_high),
        np.full(n_inter, INTERLAYER / n_inter),
        np.full(n_si, 15 * debye_length(doping, temp) / n_si)])
    kappa = np.repeat([K_HIGH, K_OX, K_SI], [n_high, n_inter, n_si])
    link = kappa * const.epsilon_0 / width
    surface = n_high + n_inter
    si_width = width.copy()
    si_width[:surface] = 0
    volume = 0.5 * (si_width[:-1] + si_width[1:])
    depth = np.cumsum(width)[:-1] - np.sum(width[:surface])
    wall = np.ones_like(depth)
    if mass is not None:
        wall_length = hbar / np.sqrt(2 * mass * const.m_e * kB * temp)
        wall = 1 - np.exp(-(np.maximum(depth, 0) / wall_length)**2)
    fermi = np.log(NV / doping)      # (E_F - E_V)/kT in the bulk
    gap = GAP_EV / vt

    def filled(u):
        return np.logaddexp(0, fermi + u) - np.logaddexp(0, fermi + u - gap)

    def filled_slope(u):
        return (1 / (1 + np.exp(-fermi - u))
                - 1 / (1 + np.exp(gap - fermi - u)))

    u = np.zeros(len(width) + 1)
    u[0] = gate_v / vt
    s = surface - 1                  # surface node among interior nodes
    for _ in range(60):
        inner = u[1:-1]
        holes = doping * wall * np.exp(-inner)
        res = (link[:-1] * (u[:-2] - inner) + link[1:] * (u[2:] - inner)
               + q / vt * volume * (holes - doping))
        diag = -(link[:-1] + link[1:]) - q / vt * volume * holes
        res[s] -= q * dit * (filled(inner[s]) - filled(0.0))
        diag[s] -= q * dit * filled_slope(inner[s])
        band = np.zeros((3, len(inner)))
        band[0, 1:] = link[1:-1]
        band[1] = diag
        band[2, :-1] = link[1:-1]
        step = solve_banded((1, 1), band, -res)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-10:
            return link[0] * (u[0] - u[1]) * vt, u[surface]
    raise RuntimeError("Poisson iteration did not converge")


def stack_capacitance(gate_v=0.0, **options):
    dv = 2e-4
    plus = solve_stack(gate_v + dv, **options)[0]
    minus = solve_stack(gate_v - dv, **options)[0]
    return (plus - minus) / (2 * dv)


# Main formula against the nonlinear stack solution.
for doping_cm3, eot_nm, temp in [(1e17, 1, 300), (1e17, 5, 300),
                                 (1e16, 2, 300), (1e18, 1, 300),
                                 (1e17, 1, 400)]:
    case = dict(doping=doping_cm3 * per_cm3, eot=eot_nm * nm, temp=temp)
    numeric = stack_capacitance(**case) * case["eot"] / eps_ox
    assert abs(numeric / ratio_formula(**case) - 1) < 2e-4, case

L = debye_length(N0, T0)
c_ox, c_si = eps_ox / EOT0, eps_si / L
ratio = ratio_formula(N0, EOT0, T0)
ratio_numeric = stack_capacitance() / c_ox
assert 0.185 < ratio_numeric < 0.195

# Silicon charge near flat band: Q proportional to u - u^2/6 + ...
points = np.array([solve_stack(v) for v in np.linspace(-0.006, 0.006, 7)])
coeff = np.polyfit(points[:, 1], points[:, 0], 4)
silicon_cap_numeric = coeff[-2] / (kB * T0 / q)
cap_slope = 2 * coeff[-3] / coeff[-2]
assert abs(silicon_cap_numeric / c_si - 1) < 2e-4
assert abs(cap_slope + 1 / 3) < 2e-3

# Doping at which the flat-band ratio is one half.
half_doping = brentq(lambda n: ratio_formula(n, EOT0, T0) - 0.5,
                     1e22, 1e26)
assert abs(stack_capacitance(doping=half_doping) / c_ox - 0.5) < 2e-4

# Traps that follow the signal; the band edge makes a small difference.
trap_rows = []
for dit_cm2 in (1e11, 1e12, 5e12):
    dit = dit_cm2 * per_cm2
    c_it = q * dit                   # dit is per eV, hence one factor q
    predicted = (c_si + c_it) / (c_ox + c_si + c_it)
    numeric = stack_capacitance(dit=dit) / c_ox
    assert abs(numeric / predicted - 1) < 5e-3
    trap_rows.append((dit_cm2, c_it * to_uF_cm2, predicted))

# Thermal density beside a hard wall, from standing waves sin(kx).
for x in (0.3, 1.0, 2.0):            # distance / wall length
    top = quad(lambda k: 2 * np.sin(k * x)**2 * np.exp(-k*k), 0, 10)[0]
    bottom = quad(lambda k: np.exp(-k*k), 0, 10)[0]
    assert abs(top / bottom - (1 - np.exp(-x*x))) < 1e-7

# Quantum repulsion: find zero silicon charge, then differentiate there.
quantum_rows = []
for mass in (0.2, 0.3, 0.5):
    shift = brentq(lambda v: solve_stack(v, mass=mass)[0], -0.05, 0.05)
    value = stack_capacitance(shift, mass=mass) / c_ox
    length = hbar / np.sqrt(2 * mass * const.m_e * kB * T0)
    quantum_rows.append((mass, length / nm, shift * 1e3, value))
values = [row[3] for row in quantum_rows]
assert values[0] < values[1] < values[2] < ratio

# Incomplete ionization of boron, with fourfold acceptor degeneracy.
binding_ev = 0.045
binding_factor = 4 * np.exp(binding_ev * q / (kB * T0)) / NV


def ionized(p):
    return N0 / (1 + binding_factor * p)


p_bulk = brentq(lambda p: p - ionized(p), 0.1 * N0, N0)
fraction = p_bulk / N0


def mobile_and_fixed(u):
    p = p_bulk * np.exp(-u)
    return p - ionized(p)


du = 1e-4
response = -(mobile_and_fixed(du) - mobile_and_fixed(-du)) / (2 * du * N0)
assert abs(response - fraction * (2 - fraction)) < 1e-6
ratio_following = ratio_formula(N0 * response, EOT0, T0)
ratio_frozen = ratio_formula(N0 * fraction, EOT0, T0)


# Fermi statistics: screening response relative to the Boltzmann value.
def fermi_density(eta):
    integral = quad(lambda y: y*y / (1 + np.exp(y*y - eta)), 0, 8,
                    epsabs=1e-14, epsrel=1e-11)[0]
    return 4 / np.sqrt(np.pi) * integral


eta0 = brentq(lambda e: fermi_density(e) - N0 / NV, -12, 0, xtol=1e-12)
d_eta = 1e-2
fermi_response = ((fermi_density(eta0 + d_eta) - fermi_density(eta0 - d_eta))
                  / (2 * d_eta * fermi_density(eta0)))
assert abs(fermi_response - (1 - N0 / (np.sqrt(8) * NV))) < 5e-5
ratio_fermi = ratio_formula(N0 * fermi_response, EOT0, T0)

# Leakage and series resistance, from the complex admittance.
frequency = 1e6
leak_S_cm2, series_ohm_cm2 = 1.0, 5e-3
omega = 2 * np.pi * frequency
c_cm2 = ratio * c_ox / per_cm2       # F/cm^2
device = leak_S_cm2 + 1j * omega * c_cm2
measured = (1 / (series_ohm_cm2 + 1 / device)).imag / omega
closed = c_cm2 / ((1 + series_ohm_cm2 * leak_S_cm2)**2
                  + (omega * series_ohm_cm2 * c_cm2)**2)
assert abs(measured / closed - 1) < 1e-10

print(f"doping: {N0/per_cm3:.1e} cm^-3; temperature: {T0:.0f} K")
print(f"relative permittivity Si, SiO2, high-k: {K_SI}, {K_OX}, {K_HIGH}")
print(f"interlayer thickness: {INTERLAYER/nm:.2f} nm")
print(f"high-k thickness: {high_k_thickness(EOT0)/nm:.2f} nm")
print(f"equivalent oxide thickness: {EOT0/nm:.2f} nm")
print(f"thermal voltage kT/q: {kB*T0/q*1e3:.3f} mV")
print(f"Debye length: {L/nm:.3f} nm")
print(f"oxide equivalent of Debye length: {L*K_OX/K_SI/nm:.3f} nm")
print(f"oxide capacitance: {c_ox*to_uF_cm2:.4f} uF/cm^2")
print(f"silicon flat-band capacitance: {c_si*to_uF_cm2:.4f} uF/cm^2")
print(f"total flat-band capacitance: {ratio*c_ox*to_uF_cm2:.4f} uF/cm^2")
print(f"C_FB/C_ox, formula: {ratio:.5f} (dimensionless)")
print(f"C_FB/C_ox, Poisson solution: {ratio_numeric:.5f} (dimensionless)")
print(f"relative slope dC_s/du / C_s at u=0: {cap_slope:.4f}")
for eot_nm in (1, 2, 5, 10):
    print(f"C_FB/C_ox at EOT {eot_nm} nm: "
          f"{ratio_formula(N0, eot_nm*nm, T0):.4f}")
print(f"doping for C_FB/C_ox = 0.5: {half_doping/per_cm3:.3e} cm^-3")
print(f"C_FB/C_ox at 400 K: {ratio_formula(N0, EOT0, 400):.4f}")
for dit_cm2, c_it, value in trap_rows:
    print(f"traps {dit_cm2:.0e} /(cm^2 eV): C_it {c_it:.4f} uF/cm^2, "
          f"ratio {value:.4f}")
for mass, length, shift, value in quantum_rows:
    print(f"quantum, mass {mass} m_e: wall length {length:.2f} nm, "
          f"shift {shift:.2f} mV, ratio {value:.4f}")
print(f"valence-band effective density: {NV/per_cm3:.1e} cm^-3")
print(f"boron binding energy: {binding_ev*1e3:.0f} meV")
print(f"ionized boron fraction: {fraction:.4f}")
print(f"screening response / N, dopants following: {response:.4f}")
print(f"ratio, dopants following: {ratio_following:.4f}")
print(f"ratio, dopants frozen: {ratio_frozen:.4f}")
print(f"Fermi/Boltzmann screening response: {fermi_response:.5f}")
print(f"ratio with Fermi statistics: {ratio_fermi:.5f}")
print(f"measurement frequency: {frequency/1e6:.1f} MHz")
print(f"leakage conductance: {leak_S_cm2:.1f} S/cm^2")
print(f"series resistance: {series_ohm_cm2*1e3:.1f} mohm cm^2")
print(f"capacitive admittance: {omega*c_cm2:.3f} S/cm^2")
print(f"measured/true capacitance with leakage: {measured/c_cm2:.4f}")
print("no test failed")
```

Running it gives:

```
doping: 1.0e+17 cm^-3; temperature: 300 K
relative permittivity Si, SiO2, high-k: 11.7, 3.9, 19.5
interlayer thickness: 0.50 nm
high-k thickness: 2.50 nm
equivalent oxide thickness: 1.00 nm
thermal voltage kT/q: 25.852 mV
Debye length: 12.929 nm
oxide equivalent of Debye length: 4.310 nm
oxide capacitance: 3.4531 uF/cm^2
silicon flat-band capacitance: 0.8013 uF/cm^2
total flat-band capacitance: 0.6504 uF/cm^2
C_FB/C_ox, formula: 0.18834 (dimensionless)
C_FB/C_ox, Poisson solution: 0.18834 (dimensionless)
relative slope dC_s/du / C_s at u=0: -0.3333
C_FB/C_ox at EOT 1 nm: 0.1883
C_FB/C_ox at EOT 2 nm: 0.3170
C_FB/C_ox at EOT 5 nm: 0.5371
C_FB/C_ox at EOT 10 nm: 0.6988
doping for C_FB/C_ox = 0.5: 1.857e+18 cm^-3
C_FB/C_ox at 400 K: 0.1673
traps 1e+11 /(cm^2 eV): C_it 0.0160 uF/cm^2, ratio 0.1914
traps 1e+12 /(cm^2 eV): C_it 0.1602 uF/cm^2, ratio 0.2178
traps 5e+12 /(cm^2 eV): C_it 0.8011 uF/cm^2, ratio 0.3170
quantum, mass 0.2 m_e: wall length 2.71 nm, shift -4.96 mV, ratio 0.1720
quantum, mass 0.3 m_e: wall length 2.22 nm, shift -4.03 mV, ratio 0.1747
quantum, mass 0.5 m_e: wall length 1.72 nm, shift -3.10 mV, ratio 0.1774
valence-band effective density: 2.5e+19 cm^-3
boron binding energy: 45 meV
ionized boron fraction: 0.9224
screening response / N, dopants following: 0.9940
ratio, dopants following: 0.1879
ratio, dopants frozen: 0.1822
Fermi/Boltzmann screening response: 0.99860
ratio with Fermi statistics: 0.18823
measurement frequency: 1.0 MHz
leakage conductance: 1.0 S/cm^2
series resistance: 5.0 mohm cm^2
capacitive admittance: 4.086 S/cm^2
measured/true capacitance with leakage: 0.9897
no test failed
```
